# Rectified lattice displacement from a driven infrared mode in a SrTiO₃-type perovskite

## Coordinates and conventions

I describe the lattice by two mass-weighted coordinates. $Q_{IR}$ is the amplitude of a polar, infrared-active mode. $Q_R$ is the amplitude of an inversion-even, Raman-active mode. Each has the dimension length times square root of mass, so the kinetic energy is $(\dot Q_{IR}^2+\dot Q_R^2)/2$ with no mass written. All energies are per crystal cell. The frequencies $\Omega_{IR}$ and $\Omega_R$ are angular, and $\Omega_{IR}$ is the transverse frequency at zero macroscopic electric field.

The model potential is

$$V=\tfrac12\Omega_{IR}^2Q_{IR}^2+\tfrac12\Omega_R^2Q_R^2-a\,Q_RQ_{IR}^2 .$$

My premises are classical motion, uniform excitation, no damping during the time considered, no $Q_{IR}^4$ term, and $\Omega_R\ll\Omega_{IR}$. I work to leading order in the coupling $a$.

## Where the cubic coupling comes from

I first ask whether symmetry permits $a\neq0$. In the ideal cubic perovskite, inversion through a Ti site carries every atom to itself or to a copy displaced by a lattice vector. In a zone-centre pattern such copies move equally, so inversion reverses the whole pattern. Every zone-centre coordinate is therefore odd. A product of three odd coordinates is odd and cannot appear in the energy. The cubic lattice thus gives $a=0$ for zone-centre modes.

I therefore take a model crystal of SrTiO₃ type with an assumed static rotation of its oxygen octahedra about $z$, alternating in sign between neighbours along all three axes. Let $\phi$ be the mass-weighted rotation amplitude. Two operations of the cubic lattice restrict its coupling to $Q_{IR}$:

- Inversion through a Ti site leaves $\phi$ unchanged, because a rotation is an axial vector and the alternating pattern is the same at $\mathbf R$ and $-\mathbf R$. It reverses $Q_{IR}$.
- Translation by one cubic lattice vector reverses $\phi$ and leaves $Q_{IR}$ unchanged.

The mixed energy must be even in each coordinate, and its lowest term is $b\,\phi^2Q_{IR}^2$. Let $U(\phi)$ be the energy of the rotation alone, with a minimum at $\phi_0>0$. I write $\phi=\phi_0+Q_R$ and expand:

$$b\phi^2Q_{IR}^2=b\phi_0^2Q_{IR}^2+2b\phi_0Q_RQ_{IR}^2+bQ_R^2Q_{IR}^2 .$$

The first term belongs to the infrared frequency. If $\Omega_c$ is that frequency at $\phi=0$, then $\Omega_{IR}^2=\Omega_c^2+2b\phi_0^2$. The second term has the form of the model potential, with

$$a=-2b\phi_0 .$$

The third term is smaller than the second by the factor $Q_R/(2\phi_0)$, and I drop it under the premise $|Q_R|\ll\phi_0$. Under the same premise I replace $U$ by its quadratic part, so $\Omega_R^2=U''(\phi_0)$.

The new coordinate is Raman-active. The electronic polarisability depends on $\phi$ through even powers for a field along $z$, since the translation reverses $\phi$ but not the polarisability. A $\phi^2$ term in it becomes linear in $Q_R$ with the factor $2\phi_0$.

## Equations of motion

A field $E(t)$ along $z$ adds the energy $-ZQ_{IR}E$, where $Z$ is the mode effective charge, in charge per square root of mass. Differentiating the energy gives

$$\ddot Q_{IR}+\Omega_{IR}^2Q_{IR}=ZE(t)+2aQ_RQ_{IR},$$

$$\ddot Q_R+\Omega_R^2Q_R=aQ_{IR}^2 .$$

The force on the Raman coordinate is quadratic in $Q_{IR}$. It has the sign of $a$ in both halves of the infrared cycle, and this is the origin of the rectification.

## The mean displacement

Suppose the infrared mode rings as $Q_{IR}=Q_0\sin\Omega_{IR}t$. Then

$$aQ_{IR}^2=\tfrac12aQ_0^2\left(1-\cos2\Omega_{IR}t\right).$$

The constant part of the force is $aQ_0^2/2$. Balancing it against the restoring force $\Omega_R^2Q_R$ gives the new equilibrium position

$$\boxed{\;\bar Q_R=\frac{aQ_0^2}{2\Omega_R^2}\;}$$

The factor $1/2$ is the cycle average of $\sin^2$. Reversing the field reverses $Q_{IR}$ and leaves $\bar Q_R$ as it was. The direction is fixed by the sign of $a$.

In the rotated crystal I insert $a=-2b\phi_0$ and find

$$\frac{\bar Q_R}{\phi_0}=-\frac{bQ_0^2}{\Omega_R^2}\equiv-r .$$

For $b>0$ the rotation shrinks. The ratio does not contain the sign chosen for $\phi_0$, so two domains with opposite rotation both relax towards the unrotated structure.

## Sudden drive

Now let the ringing begin at $t=0$ with the Raman coordinate at rest, $Q_R(0)=\dot Q_R(0)=0$. The equation is linear in $Q_R$, so I solve it for each part of the force.

For the constant force $aQ_0^2/2$, a particular solution is $\bar Q_R$. Adding the free oscillation that cancels it at $t=0$ gives $\bar Q_R(1-\cos\Omega_Rt)$.

For the force $-\tfrac12aQ_0^2\cos2\Omega_{IR}t$, I try $B\cos2\Omega_{IR}t$. This requires $B(\Omega_R^2-4\Omega_{IR}^2)=-\tfrac12aQ_0^2$, so $B=aQ_0^2/[2(4\Omega_{IR}^2-\Omega_R^2)]$. The free oscillation $-B\cos\Omega_Rt$ restores the initial conditions.

The sum is

$$Q_R(t)=\bar Q_R\left[1-\cos\Omega_Rt+\frac{\Omega_R^2}{4\Omega_{IR}^2-\Omega_R^2}\left(\cos2\Omega_{IR}t-\cos\Omega_Rt\right)\right].$$

The last term is at most $2\Omega_R^2/(4\Omega_{IR}^2-\Omega_R^2)$ in magnitude relative to $\bar Q_R$. Under $\Omega_R\ll\Omega_{IR}$ I drop it and obtain

$$\boxed{\;Q_R(t)=\frac{aQ_0^2}{2\Omega_R^2}\left(1-\cos\Omega_Rt\right)\;}$$

The coordinate runs between zero and $2\bar Q_R$. It stays on one side of its original equilibrium, and its average over a Raman period is $\bar Q_R$.

## Amplitude left by a pulse

I connect $Q_0$ to the field by solving the infrared equation at $a=0$, starting from rest:

$$Q_{IR}(t)=\frac{Z}{\Omega_{IR}}\int_{-\infty}^{t}E(t')\sin\Omega_{IR}(t-t')\,dt' .$$

Take a resonant Gaussian pulse inside the crystal, $E=E_0e^{-t^2/2s^2}\cos\Omega_{IR}t$. After it has passed, I expand the sine of the difference. The part containing $\sin\Omega_{IR}t'$ integrates to zero because its integrand is odd. What remains is $Q_0\sin\Omega_{IR}t$ with

$$Q_0=\frac{Z}{\Omega_{IR}}\int_{-\infty}^{\infty}E(t')\cos\Omega_{IR}t'\,dt'
=\frac{\sqrt{2\pi}\,ZE_0s}{2\Omega_{IR}}\left(1+e^{-2\Omega_{IR}^2s^2}\right).$$

The bracket follows from $\cos^2x=(1+\cos2x)/2$ and the Gaussian integral $\int e^{-t^2/2s^2}\cos kt\,dt=\sqrt{2\pi}\,s\,e^{-k^2s^2/2}$ at $k=2\Omega_{IR}$.

## Linearity in fluence

The incident fluence of a plane wave in vacuum is $F=\varepsilon_0c\int E_{inc}^2\,dt$. I keep the pulse shape fixed and assume linear transmission into the crystal. Multiplying the incident field by $\lambda$ then multiplies $E_0$ and $Q_0$ by $\lambda$, while $F$ and $Q_0^2$ grow by $\lambda^2$. Hence $\bar Q_R\propto F$.

The same linearity can be written with the mechanical energy density of the ringing mode. At a turning point its energy is all potential, so with cell volume $V_c$ the density is $u=\Omega_{IR}^2Q_0^2/(2V_c)$. Eliminating $Q_0^2$ gives

$$\bar Q_R=\frac{a\,V_c\,u}{\Omega_R^2\Omega_{IR}^2}.$$

## A pulse of finite duration

The step $1-\cos\Omega_Rt$ presumes that the infrared amplitude appears at once. For the Gaussian pulse I follow its growth. The product in the integral is

$$\cos\Omega_{IR}t'\sin\Omega_{IR}(t-t')=\tfrac12\left[\sin\Omega_{IR}t+\sin(\Omega_{IR}t-2\Omega_{IR}t')\right].$$

The first term gives a growing oscillation $Q_0G(t)\sin\Omega_{IR}t$, with

$$G(t)=\tfrac12\left[1+\operatorname{erf}\frac{t}{\sqrt2\,s}\right].$$

The second term oscillates in $t'$. One integration by parts bounds its integral over the Gaussian envelope by $1/\Omega_{IR}$, since the boundary value and the total variation of the envelope together do not exceed 2 and the integration supplies $1/(2\Omega_{IR})$. Compared with the final envelope integral $\sqrt{2\pi}\,s$, this is at most $1/(\sqrt{2\pi}\,\Omega_{IR}s)$. I drop it under the premise $\Omega_{IR}s\gg1$.

The cycle-averaged force is then $\tfrac12aQ_0^2w(t)$ with $w=G^2$, which rises from 0 to 1. I regard the rise as a succession of small steps $w'(t')\,dt'$. Each step contributes the sudden response found above, started at its own time. After the pulse the sum is

$$Q_R(t)=\bar Q_R\int_{-\infty}^{\infty}w'(t')\left[1-\cos\Omega_R(t-t')\right]dt'
=\bar Q_R\left[1-C\cos(\Omega_Rt-\chi)\right],$$

$$Ce^{i\chi}=\int_{-\infty}^{\infty}w'(t')\,e^{i\Omega_Rt'}dt' .$$

Since $w'\ge0$ and its integral is 1, $C\le1$. For $\Omega_Rs\to0$ the phase factor is constant over the rise, so $C\to1$ and the sudden result returns. For $\Omega_Rs\to\infty$ the Riemann–Lebesgue lemma gives $C\to0$, and the coordinate settles at $\bar Q_R$ without ringing. The pulse duration thus changes the oscillation at fixed $Q_0$, while the mean remains $aQ_0^2/(2\Omega_R^2)$.

## Back-action on the infrared frequency

The displaced Raman coordinate changes the stiffness felt by $Q_{IR}$. To include its response at twice the infrared frequency, I look for a periodic motion of the coupled equations with $E=0$:

$$Q_{IR}=Q_0\cos\omega t,\qquad Q_R=q_0+q_2\cos2\omega t .$$

The Raman equation, compared term by term, gives

$$q_0=\frac{aQ_0^2}{2\Omega_R^2},\qquad q_2=\frac{aQ_0^2}{2(\Omega_R^2-4\omega^2)} .$$

In the infrared equation I use $2\cos2\omega t\cos\omega t=\cos\omega t+\cos3\omega t$. The coefficient of $\cos\omega t$ requires

$$\Omega_{IR}^2-\omega^2=2aq_0+aq_2 .$$

The $\cos3\omega t$ term drives a third harmonic of order $a^2Q_0^3$. Its effect on $\omega$ is of higher order in $a$ than the terms kept. Inserting $q_0$ and $q_2$ gives

$$\omega^2=\Omega_{IR}^2-a^2Q_0^2\left[\frac1{\Omega_R^2}-\frac1{2(4\omega^2-\Omega_R^2)}\right].$$

For a small shift I set $\omega=\Omega_{IR}$ in the bracket and use $\omega^2-\Omega_{IR}^2\simeq2\Omega_{IR}\,\delta\Omega_{IR}$:

$$\delta\Omega_{IR}=-\frac{a^2Q_0^2}{2\Omega_R^2\Omega_{IR}}\left[1-\frac{\Omega_R^2}{2(4\Omega_{IR}^2-\Omega_R^2)}\right].$$

With $\Omega_R\ll\Omega_{IR}$ the bracket tends to 1, and

$$\boxed{\;\delta\Omega_{IR}\simeq-\frac{a^2Q_0^2}{2\Omega_R^2\Omega_{IR}}=-\frac{a\bar Q_R}{\Omega_{IR}}\;}$$

The shift contains $a^2$, so it is a softening for either sign of $a$. It is also linear in fluence.

The rotated crystal offers a check. There the infrared frequency at fixed rotation obeys $\Omega^2=\Omega_c^2+2b\phi^2$. Changing $\phi_0$ by $\bar Q_R$ gives $2\Omega_{IR}\,\delta\Omega_{IR}=4b\phi_0\bar Q_R$, and with $2b\phi_0=-a$ this is $-a\bar Q_R/\Omega_{IR}$ again.

After a sudden start the slow part of $Q_R$ varies in time. Since $\Omega_R\ll\Omega_{IR}$, I can treat it as constant over an infrared cycle, and the momentary shift is

$$\delta\Omega_{IR}(t)\simeq-\frac{a\bar Q_R}{\Omega_{IR}}\left(1-\cos\Omega_Rt\right).$$

Its average over a Raman period equals the boxed shift.

## Check against a full rotational well

The quadratic form of $U$ can be tested on a specific double well,

$$U(\phi)=\frac{\Omega_R^2}{8\phi_0^2}\left(\phi^2-\phi_0^2\right)^2 ,$$

which has minima at $\pm\phi_0$ and curvature $\Omega_R^2$ there. With fixed $Q_0$, the cycle average of the coupling adds $\tfrac12b\phi^2Q_0^2$, which includes the previously dropped $Q_R^2Q_{IR}^2$ term. Setting the derivative to zero for $\phi\neq0$ gives

$$\phi=\phi_0\sqrt{1-2r},\qquad r=\frac{bQ_0^2}{\Omega_R^2}<\tfrac12 .$$

Expansion yields $\phi/\phi_0=1-r-r^2/2-\dots$. The linear term is the boxed displacement, and the next term measures the truncation in this well.

## Numerical illustration: a SrTiO₃-type model

I give the model the compiled lattice constant of cubic SrTiO₃ at room temperature, 3.905 Å (listed by Yubo Zhang 2017). The remaining parameters are assumed, so the results belong to the model:

| Assumed quantity | Value |
|---|---|
| infrared frequency $\Omega_{IR}/2\pi$ | 16 THz |
| Raman frequency $\Omega_R/2\pi$ | 1.5 THz |
| static rotation angle $\theta_0$ | 2° |
| coupling $b$ | 5 meV/(amu² Å⁴) |
| mode charge $Z$ | 1 $e/\sqrt{\text{amu}}$ |
| peak field inside the crystal $E_0$ | 5 × 10⁸ V/m |
| pulse parameter $s$ | 50 fs |

**Rotation amplitude.** The alternating rotation doubles the cell to two formula units, with volume $V_c=2a_{lat}^3$. Four of its oxygen atoms move, each by $d=(a_{lat}/2)\tan\theta$ perpendicular to its Ti–O bond. Mass weighting gives $\phi^2=4m_Od^2$, hence $\phi=\sqrt{m_O}\,a_{lat}\tan\theta$. With $m_O$ = 16 amu I get $\phi_0$ = 0.545 Å√amu. The cubic coefficient is then $a=-2b\phi_0$ = −5.45 meV/(amu^(3/2) Å³).

**Infrared amplitude.** The pulse formula gives $Q_0$ = 0.301 Å√amu. The mechanical energy density of the mode is 63.7 J/cm³. The bound on the term omitted from the growing amplitude is 0.0794 of $Q_0$.

**Rectified displacement.** The boxed formula gives $\bar Q_R$ = −0.0268 Å√amu, or $\bar Q_R/\phi_0$ = −0.0491. Each moving oxygen atom is displaced on average by −0.00335 Å, where the minus sign means towards its unrotated position. The angle corresponding to the mean amplitude is 1.90°, reduced from 2°. The double well gives $\phi/\phi_0$ = 0.9496, against 0.9509 from the linear formula.

**Ringing.** The Raman period is 667 fs. The finite rise gives $C$ = 0.927, so the largest displacement after the pulse is 1.93 times the mean, compared with 2 for a sudden start.

**Infrared shift.** The boxed formula gives $\delta\Omega_{IR}/2\pi$ = −0.00223 THz, a relative change of −1.40 × 10⁻⁴. The response at twice the infrared frequency reduces the magnitude of this shift by the fraction 0.00110.

At fixed pulse shape, halving the fluence halves both $\bar Q_R$ and $\delta\Omega_{IR}$ in the leading-order formulas. For this model the driven infrared mode therefore reduces the octahedral rotation and softens itself, with both effects set by $Q_0^2$.